# Why Parallel Molecular and Atomic Oxidation Gives Fractional Pressure Exponents

## A rate that is neither linear nor square-root

A thin oxide grows on silicon in dry oxygen. The growth rate is measured at several pressures, at one temperature and one oxide thickness, and plotted on logarithmic axes. Suppose the points lie near a line of slope 0.7. A reaction of dissolved O$_2$ at the interface would give slope 1 and a reaction of equilibrium O atoms slope 1/2, so neither alone explains the plot.

Their sum can, with a qualification: it is not a power law. Its slope changes with pressure, but slowly enough to look constant over a limited range. The two contributions are first taken separately, then weighed.

## The molecular contribution

Let $C_2$ be the O$_2$ concentration in the oxide at the interface. The film is assumed thin enough for diffusion to cause little drop in $C_2$, and Henry's law then gives $C_2=Hp$, where $p$ is the oxygen pressure. A first-order reaction consumes $k_2C_2$ molecules per unit area and time. Each molecule makes one SiO$_2$ unit. With $N$ such units per oxide volume, the thickness grows at

$$R_2=\frac{k_2C_2}{N}=\alpha p,\qquad \alpha=\frac{k_2H}{N}.$$

## The atomic contribution

For O$_2\rightleftharpoons$ 2O in equilibrium, $C_1^2/C_2=K$, so $C_1=\sqrt{KHp}$. The square root arises because one molecule yields two atoms. If atoms react at first order, $k_1C_1$ of them are consumed per area and time. Two are needed for each SiO$_2$ unit:

$$R_1=\frac{k_1C_1}{2N}=\beta\sqrt p,\qquad \beta=\frac{k_1\sqrt{KH}}{2N}.$$

If the reactions do not compete for sites, the rates add: $R=\alpha p+\beta\sqrt p$. With $q=p/(760\ \text{Torr})$,

$$R=aq+b\sqrt q,$$

where $a$ and $b$ are the two growth rates at 760 Torr.

## Weighing the two: the local exponent

The local exponent is the slope of the logarithmic plot:

$$n=\frac{d\ln R}{d\ln p}=\frac{q}{R}\frac{dR}{dq}
=\frac{aq+\tfrac12 b\sqrt q}{aq+b\sqrt q}.$$

Let $f=aq/R$ be the molecular share of growth. The atomic share is $1-f$, so

$$n=f+\tfrac12(1-f)=\tfrac12(1+f).$$

The exponent is the average of 1 and 1/2, weighted by the shares. It tends to 1/2 at low pressure and to 1 at high pressure. Within this model, a measured local exponent gives the molecular share at that pressure, $f=2n-1$.

For an example near 900 °C, choose $a=0.20$ and $b=0.10$ nm/min. At 7.6 Torr, $q=0.01$ and

$$R=0.20(0.01)+0.10(0.1)=0.0020+0.0100=0.0120\ \text{nm/min}.$$

Thus $f=0.0020/0.0120=0.167$ and $n=0.583$. The same arithmetic gives:

| $p$ (Torr) | $R$ (nm/min) | $f$ | $n$ |
|---:|---:|---:|---:|
| 7.6 | 0.0120 | 0.167 | 0.583 |
| 76 | 0.0516 | 0.387 | 0.694 |
| 760 | 0.3000 | 0.667 | 0.833 |

The average exponent over the two decades is

$$\bar n=\frac{\ln(0.3000/0.0120)}{\ln100}=0.699.$$

The fraction 0.7 is therefore no reaction order of an elementary step. It reflects the chosen channel strengths and pressure range.

## Why the curve resembles a power law

The channels are equal at $p^*$, where $\alpha p^*=\beta\sqrt{p^*}$, or $p^*=(\beta/\alpha)^2$. Here $p^*=760(0.10/0.20)^2=190$ Torr. Put $u=\ln(p/p^*)$. Then

$$\begin{aligned}
R&=\alpha p^*\left(e^u+e^{u/2}\right)\\
&=\alpha p^*e^{3u/4}\left(e^{u/4}+e^{-u/4}\right)\\
&=R(p^*)\,e^{3u/4}\cosh(u/4),
\end{aligned}$$

since $R(p^*)=2\alpha p^*$. Differentiating the logarithm once and then again gives

$$n=\frac34+\frac14\tanh\frac u4,\qquad
\frac{dn}{d\ln p}=\frac1{16}\,\mathrm{sech}^2\frac u4\le\frac1{16}.$$

The exponent is 3/4 at the crossover and changes by at most $2.303/16=0.144$ per decade.

This bounds the error of a single power law. Let $x=\ln p$ run from $x_1$ to $x_2$, with $L=x_2-x_1$. Let $h$ be the height of the chord above the curve $\ln R(x)$. It vanishes at both ends, and $h''=-dn/dx\ge-1/16$. Compare it with

$$w=\frac{(x-x_1)(x_2-x)}{32},\qquad w''=-\frac1{16}.$$

The difference $w-h$ has a second derivative that is zero or negative, and it vanishes at both ends. It is therefore nowhere negative, so $h\le w\le L^2/128$. Lowering the chord by half its greatest height splits the error between the two signs:

$$|\Delta\ln R|_{\max}\le\frac{L^2}{256}.$$

For two decades, $L=\ln100$ and the bound is 0.083. The best power law in the example misses $\ln R$ by at most 0.075, a factor of about 1.08 in rate. For one decade the bound is 0.021, or about 2%. Scatter of a few per cent could therefore hide the curvature in one decade of data.

A better plot follows from dividing the rate by $\sqrt q$:

$$\frac{R}{\sqrt q}=b+a\sqrt q.$$

The intercept is the atomic coefficient and the slope the molecular one. The end points of the example give $a=(0.300-0.120)/(1-0.1)=0.20$ nm/min and $b=0.120-0.020=0.10$ nm/min. In a measurement, further pressures would test the straight line.

## What a fractional exponent does not prove

Langmuir saturation offers another explanation. If the rate follows the coverage of one molecular adsorbate,

$$R\propto\frac{K_Lq}{1+K_Lq},\qquad n=1-\frac{K_Lq}{1+K_Lq}=\frac1{1+K_Lq}.$$

Its exponent falls with pressure. To match the same rate ratio of 25 over two decades,

$$25=100\,\frac{1+0.01K_L}{1+K_L}
\quad\Rightarrow\quad 24K_L=75,\quad K_L=3.125.$$

The overall exponents now agree, but those of the separate decades do not:

| Model | 7.6–76 Torr | 76–760 Torr |
|---|---:|---:|
| Parallel reactions | 0.634 | 0.764 |
| Langmuir saturation | 0.895 | 0.503 |

The direction of curvature separates these two models, provided the atoms stay in equilibrium with O$_2$; the next section shows what happens when they do not. It does not locate the atoms. Atoms adsorbed at low coverage, in equilibrium with O$_2$, also have a concentration proportional to $\sqrt p$ and would give the same rate law.

## When the atomic half power fails

Equilibrium requires atoms to be replaced much faster than they are consumed. Consider a well-mixed region of thickness $\ell$ with dissociation coefficient $k_d$ and recombination coefficient $k_r$, and hold $C_2$ at its Henry value. In the steady state,

$$0=2k_dC_2-2k_rC_1^2-\frac{k_1C_1}{\ell}.$$

Without consumption, $C_{1,\mathrm{eq}}^2=k_dC_2/k_r$. Set $y=C_1/C_{1,\mathrm{eq}}$ and divide by $2k_dC_2$:

$$y^2+\phi y=1,\qquad
\phi=\frac{k_1C_{1,\mathrm{eq}}}{2\ell k_dC_2}\propto p^{-1/2}.$$

The number $\phi$ compares consumption from an equilibrium pool with the dissociation supply. Let a prime denote $d/d\ln p$, so that $\phi'=-\phi/2$. Differentiating the balance gives

$$(2y+\phi)y'=\frac{\phi y}{2}.$$

Multiply by $y$, divide by $y^2(2y+\phi)$, and use $\phi y=1-y^2$:

$$\frac{y'}y=\frac{\phi y}{2(2y^2+\phi y)}=\frac{1-y^2}{2(1+y^2)}.$$

The atomic rate varies as $y\sqrt p$, so its own exponent is

$$m=\frac12+\frac{1-y^2}{2(1+y^2)}=\frac1{1+y^2}.$$

Fast exchange has $y\to1$ and $m\to1/2$. In the slow limit $y\to0$ and $m\to1$: nearly every dissociated molecule is consumed, and dissociation is itself proportional to pressure. Both channels are then linear, and the fractional exponent disappears.

Since $\phi$ grows as pressure falls, equilibrium fails first at low pressure. If $\phi=0.01$ at 760 Torr, a chosen value, it is 0.10 at 7.6 Torr. There $y=0.951$ and $m=0.525$. The two-decade exponent of the total rate rises from 0.699 to 0.708.

With finite exchange the total exponent is $n=f+(1-f)m$, so $f=2n-1$ no longer holds. Because $m$ falls as pressure rises, $n$ can fall too. For $\phi=0.3$ at 760 Torr and the same $a$ and $b$, the decade exponents are 0.90 and 0.85, the direction found for Langmuir saturation. A falling exponent therefore does not by itself rule out parallel reactions.

## Can the gas supply the atoms?

The atoms might come from the furnace gas. This possibility contains two questions: whether enough atoms strike the surface, and whether the gas can replace those consumed.

Partition functions with rounded molecular data give a gas dissociation constant $K_g=p_O^2/p_{O_2}\approx1.9\times10^{-16}$ atm at 900 °C. At 760 Torr the equilibrium atom pressure is $p_O\approx1.0\times10^{-5}$ Torr. Kinetic theory gives the striking flux

$$J=\frac{p_O}{\sqrt{2\pi m_Ok_BT}}\approx2.7\times10^{15}\ \text{cm}^{-2}\text{s}^{-1}.$$

The atomic channel grows 0.10 nm/min, and $N=2.21\times10^{22}$ cm$^{-3}$. Its demand is

$$D=2N\,\frac{0.10\times10^{-7}\ \text{cm}}{60\ \text{s}}
\approx7.4\times10^{12}\ \text{cm}^{-2}\text{s}^{-1}.$$

Growth must use a fraction $D/J\approx0.003$ of the striking atoms. This ratio does not depend on pressure, because $D$ and $J$ both vary as $\sqrt p$. If equilibrium is maintained, arrival alone is sufficient.

Replacement is harder. By detailed balance, the gas forms atoms at the rate at which they recombine in equilibrium. For three-body recombination this is $2k_{\mathrm{rec}}n_gn_O^2$ per volume, where $n_g$ and $n_O$ are the total and atomic number densities. A gas column of height

$$h=\frac{D}{2k_{\mathrm{rec}}n_gn_O^2}$$

would have to send all its new atoms to the wafer. With a rough coefficient, set on the high side, of $10^{-33}$ cm$^6$/s, $h$ is about 800 m at 760 Torr. Since $D\propto p^{1/2}$ and $n_gn_O^2\propto p^2$, $h\propto p^{-3/2}$, and at 7.6 Torr of pure O$_2$ it is 1000 times greater. If the oxygen is instead diluted in an inert gas at fixed total pressure, $n_g$ is constant and the factor is 10. This estimate omits atoms formed through ozone, by O$_2$ + O$_2$ → O + O$_3$ followed by O$_3$ → O + O$_2$. That route has the same pressure scaling and a comparable rate. It could shorten the column by a factor of a few, which still leaves it far longer than a furnace.

For these channel strengths, dissociation in the gas volume cannot maintain the pool. A hot surface or the oxide itself would have to dissociate O$_2$ fast enough, and the surface would have to be close. Diffusion through stagnant gas from an equilibrium source at distance $\delta$ carries at most $D_On_O/\delta$. With a rough $D_O\approx3$ cm$^2$/s and $n_O\approx9\times10^{10}$ cm$^{-3}$ at 760 Torr, meeting the demand needs $\delta\lesssim0.04$ cm; in pure O$_2$ at 7.6 Torr the limit is about 4 cm. At atmospheric pressure a furnace wall centimetres away could not feed the channel by diffusion. The pressure law does not identify which does so.

## Temperature as a second witness

Let the channel rates at fixed pressure have apparent activation energies $E_{\mathrm{mol}}$ and $E_{\mathrm{at}}$. The latter includes the cost of forming the atoms. From $f/(1-f)=a\sqrt q/b$,

$$\frac{d}{dT}\ln\frac f{1-f}=\frac{E_{\mathrm{mol}}-E_{\mathrm{at}}}{k_BT^2}.$$

The left side equals $(df/dT)/[f(1-f)]$. Since $n=(1+f)/2$,

$$\frac{dn}{dT}=\frac{f(1-f)}{2k_BT^2}(E_{\mathrm{mol}}-E_{\mathrm{at}}).$$

The exponent moves toward that of the channel with the larger activation energy as temperature rises.

Let the example's $a$ and $b$ hold at 900 °C, and take $E_{\mathrm{mol}}=2.0$ eV and a pressure of 760 Torr. For an atomic pool with $E_{\mathrm{at}}=1.5$ eV, $n$ rises from 0.779 at 800 °C to 0.873 at 1000 °C.

Atoms from equilibrated gas behave differently. Their flux varies as $\sqrt{K_g/T}$. The van 't Hoff relation contributes half the dissociation enthalpy, and the factor $T^{-1/2}$ contributes $-k_BT/2$:

$$E_J=\tfrac12\Delta H-\tfrac12k_BT\approx\tfrac12(5.26)-0.05=2.58\ \text{eV}.$$

If a fixed fraction of these atoms reacts, $n$ falls from 0.887 to 0.780 over the same interval. An exponent that rises with temperature would therefore contradict this gas-fed version when $E_{\mathrm{mol}}=2.0$ eV. It would not exclude a pool with a lower apparent energy.

## The example beside a real oxidation

The total rate of 0.30 nm/min is of roughly the right size for thin dry oxidation near 900 °C and 760 Torr. The two-to-one division between channels is chosen, not measured, so this agreement is no evidence that an atomic channel operates. At 7.6 Torr the model needs about 83 minutes to grow 1 nm, so a measurement there would be slow.

A real film also resists diffusion. Suppose all oxygen crosses as O$_2$ and the atoms equilibrate at the interface. Let $s$ be the ratio of interface to surface O$_2$ concentration, and let $B=2D_2H(760\ \text{Torr})/N$ be the parabolic constant at 760 Torr, with $D_2$ the O$_2$ diffusivity. Equating the diffusive supply to consumption in a film of thickness $x$ gives

$$1-s=\frac{Rx}{(B/2)q},\qquad R=aqs+b\sqrt{qs}.$$

For $x=3$ nm and a rough $B=70$ nm$^2$/min, the O$_2$ drop is 9.7% at 7.6 Torr and 2.5% at 760 Torr. The low-pressure rate loses the larger fraction of its value, so the average exponent rises from 0.699 to 0.707. A trace of 0.0076 Torr water, scaled linearly from a rough wet rate of 3 nm/min at 760 Torr, changes the original 0.699 by less than 0.001. That small effect depends on the linear scaling. If the water contribution varied as the square root of the water pressure instead, the same trace would lower the exponent by about 0.12, so a measurement must control water carefully.

The model does not describe how the rate itself changes with thickness during early growth, and it cannot size that effect. Rates at different pressures must therefore be compared at equal thickness, not equal time. Most of the values behind these estimates are collected in the numerical output below.

## Values computed for the example and the checks

```
Temperature: 1173.15 K = 900 C
Molecular, atomic rate at 760 Torr: 0.20, 0.10 nm/min
p=7.6 Torr: molecular 0.0020, atomic 0.0100, total 0.0120 nm/min
  molecular share 0.167, exponent 0.583
p=76.0 Torr: molecular 0.0200, atomic 0.0316, total 0.0516 nm/min
  molecular share 0.387, exponent 0.694
p=760.0 Torr: molecular 0.2000, atomic 0.1000, total 0.3000 nm/min
  molecular share 0.667, exponent 0.833
Crossover pressure p*: 190 Torr
Average exponent, two decades: 0.699
Decade exponents, low then high: 0.634, 0.764
Langmuir K: 3.125 per 760 Torr
Langmuir decade exponents: 0.895, 0.503
Largest dn/dlnp from curve: 0.0625
Power-law misfit in ln R: 0.0753; bound 0.0828
Fit to simulated rates: a=0.2000, b=0.1000 nm/min
Inputs: D0=5.12 eV, vibration=1580/cm, B=1.44/cm
Gas dissociation constant: 1.88e-16 atm
Dissociation enthalpy: 5.256 eV
Apparent energy of gas-atom flux: 2.577 eV
Oxide density: 2.2 g/cm3, 2.21e+22 SiO2/cm3
Recombination coefficient (rough): 1e-33 cm6/s
p=7.6 Torr: O pressure 1.04e-06 Torr
  atom flux 2.67e+14, demand 7.35e+11 /(cm2 s)
  demand/flux 2.75e-03, gas column 8.00e+05 m
p=760.0 Torr: O pressure 1.04e-05 Torr
  atom flux 2.67e+15, demand 7.35e+12 /(cm2 s)
  demand/flux 2.75e-03, gas column 8.00e+02 m
Molecular activation energy: 2.00 eV
E_at=1.50 eV: n(T-100 K)=0.779, n(T+100 K)=0.873
E_at=2.58 eV: n(T-100 K)=0.887, n(T+100 K)=0.780
Film 3 nm, parabolic constant 70 nm2/min
O2 drop at 7.6, 760 Torr: 9.69, 2.52 %
Average exponent with O2 drop: 0.707
phi at 760, 7.6 Torr: 0.01, 0.10
Atom pool/equilibrium at 7.6 Torr: 0.951
Atomic-channel exponent at 7.6 Torr: 0.525
Average exponent with finite exchange: 0.708
Water 0.0076 Torr; wet rate 3.0 nm/min at 760 Torr
Water growth 3.0e-05 nm/min; average exponent 0.6984
```
